# Current conservation in the self-consistent Born approximation for phonon scattering: verification in Python

```python
# Result under test: for the self-consistent Born electron-phonon self-energy,
#   integral dE Tr[S_less(E) G_more(E) - S_more(E) G_less(E)] = 0,
# so the currents entering through all terminals add up to zero.
# G_less, G_more: electron correlation functions; S_less, S_more: phonon
# self-energies. In the device part n = -i G_less and p = i G_more (diagonals).
# Part 1: small general model, dimensionless. Part 2: 2D channel, eV and nm.
import numpy as np
from collections import defaultdict
from scipy import constants as sc


def shift(x, m):
    """Return y(E) = x(E - m steps), zero where the argument leaves the grid."""
    y = np.zeros_like(x)
    if m > 0:
        y[m:] = x[:-m]
    elif m < 0:
        y[:m] = x[-m:]
    else:
        y[:] = x
    return y


def bath_lines(levels, population, operators):
    """Spectral lines of <Q_l(t) Q_u(0)> and <Q_u(0) Q_l(t)>, from their definition."""
    size = len(operators)
    more = defaultdict(lambda: np.zeros((size, size), complex))
    less = defaultdict(lambda: np.zeros((size, size), complex))
    for a in range(len(levels)):
        for b in range(len(levels)):
            if a == b:
                continue
            m = int(levels[b] - levels[a])
            for l in range(size):
                for u in range(size):
                    more[m][l, u] += population[a] * operators[l][a, b] * operators[u][b, a]
                    less[-m][l, u] += population[a] * operators[u][a, b] * operators[l][b, a]
    return dict(more), dict(less)


# ---------------- Part 1: general small model ----------------
rng = np.random.default_rng(4)


def random_hermitian(size):
    x = rng.normal(size=(size, size)) + 1j * rng.normal(size=(size, size))
    return (x + x.conj().T) / 2


toy_step = 0.05
toy_energy = toy_step * np.arange(-120, 121)
toy_h = random_hermitian(3)
left_seed, right_seed = random_hermitian(3), random_hermitian(3)
toy_gamma = [np.eye(3) + 0.3 * left_seed @ left_seed,
             np.eye(3) + 0.3 * right_seed @ right_seed]
toy_fermi = [1 / (1 + np.exp((toy_energy - mu) / 0.1)) for mu in (0.5, -0.5)]
toy_coupling = [0.12 * random_hermitian(3) for _ in range(2)]
bath_ops = []
for _ in range(2):
    q = random_hermitian(3)
    np.fill_diagonal(q, 0)
    bath_ops.append(q)
toy_more, toy_less = bath_lines([0, 8, 14], [0.5, 0.2, 0.3], bath_ops)
gap_matrix = toy_energy[:, None] - toy_energy[None, :]
np.fill_diagonal(gap_matrix, np.inf)
principal_kernel = toy_step / (2 * np.pi) / gap_matrix


def toy_self_energy(g, lines, strength):
    result = np.zeros_like(g)
    for m, weight in lines.items():
        moved = shift(g, m)
        for l in range(2):
            for u in range(2):
                result += strength * weight[l, u] * (toy_coupling[l] @ moved @ toy_coupling[u])
    return result


def toy_run(strength, steps, principal=False, wrong_symmetry=False):
    """Relative imbalance, pointwise balance error and left current after 'steps' updates."""
    more_lines = toy_more
    if wrong_symmetry:
        more_lines = {m: w.conj() for m, w in toy_more.items()}
    s_less = np.zeros((len(toy_energy), 3, 3), complex)
    s_more = s_less.copy()
    c_less = [1j * f[:, None, None] * g for f, g in zip(toy_fermi, toy_gamma)]
    c_more = [-1j * (1 - f)[:, None, None] * g for f, g in zip(toy_fermi, toy_gamma)]
    for count in range(steps + 1):
        jump = s_more - s_less
        retarded = 0.5 * jump
        if principal:
            retarded = retarded + 1j * np.tensordot(principal_kernel, jump, axes=(1, 0))
        g_ret = np.linalg.inv(toy_energy[:, None, None] * np.eye(3) - toy_h
                              + 0.5j * (toy_gamma[0] + toy_gamma[1]) - retarded)
        g_adv = g_ret.conj().transpose(0, 2, 1)
        g_less = g_ret @ (c_less[0] + c_less[1] + s_less) @ g_adv
        g_more = g_ret @ (c_more[0] + c_more[1] + s_more) @ g_adv
        if count < steps:
            s_less = toy_self_energy(g_less, toy_less, strength)
            s_more = toy_self_energy(g_more, more_lines, strength)

    def exchange(a_less, a_more):
        return np.trace(a_less @ g_more - a_more @ g_less, axis1=1, axis2=2).real

    left, right = exchange(c_less[0], c_more[0]), exchange(c_less[1], c_more[1])
    collision = exchange(s_less, s_more)
    pointwise = np.max(np.abs(left + right + collision))
    return (left + right).sum() / left.sum(), pointwise, left.sum() * toy_step


toy_first = toy_run(1.0, 1)
toy_full = toy_run(1.0, 60)
toy_principal = toy_run(1.0, 60, principal=True)
toy_wrong = toy_run(1.0, 60, wrong_symmetry=True)
assert max(toy_first[1], toy_full[1], toy_principal[1]) < 1e-11
assert abs(toy_full[0]) < 1e-10 and abs(toy_principal[0]) < 1e-10
assert abs(toy_first[0]) > 1e-6 and abs(toy_wrong[0]) > 1e-6
order_ratio = toy_run(0.01, 1)[0] / toy_run(0.005, 1)[0]
assert abs(order_ratio - 4) < 0.4   # imbalance of second order in coupling squared

# ---------------- Part 2: two-dimensional channel ----------------
e, hbar, h = sc.e, sc.hbar, sc.h
mass_ratio, spacing, sites, bias = 0.5, 0.5, 15, 0.2
phonon, coupling_area, temperature, copies = 0.05, 0.002, 300.0, 4
mass = mass_ratio * sc.m_e
hop = hbar**2 / (2 * mass * (spacing * 1e-9)**2) / e
length = (sites + 1) * spacing
coupling = coupling_area / spacing**2
transverse_count = 12
transverse = 2 * hop * (1 - np.cos((np.arange(transverse_count) + 0.5)
                                    * np.pi / transverse_count))
potential = -bias * np.arange(1, sites + 1) / (sites + 1)
to_current = copies * e**2 / h / (spacing * 1e-9)   # eV -> A/m, same number in uA/um


def occupation(temp):
    return 1 / np.expm1(phonon * e / (sc.k * temp))


def device(step, tolerance, elastic=0.0, temp=temperature, top=0.4, max_steps=200):
    kt = sc.k * temp / e
    n_ph = occupation(temp)
    hw = int(round(phonon / step))
    energy = step * np.arange(-int(round(0.4 / step)), int(round(top / step)) + 1)
    modes = transverse[transverse < top + bias]
    x = energy[:, None] - modes[None, :]

    def lead(edge):
        z = (x - edge - 2 * hop) / (2 * hop) + 0j
        return hop * (z - np.sqrt(z - 1) * np.sqrt(z + 1))

    lead_s, lead_d = lead(0.0), lead(-bias)
    gam_s, gam_d = -2 * lead_s.imag, -2 * lead_d.imag
    f_s = (1 / (1 + np.exp(energy / kt)))[:, None]
    f_d = (1 / (1 + np.exp((energy + bias) / kt)))[:, None]
    base = np.zeros(x.shape + (sites, sites), complex)
    idx = np.arange(sites)
    base[..., idx, idx] = x[..., None] - 2 * hop - potential
    base[..., idx[:-1], idx[1:]] = hop
    base[..., idx[1:], idx[:-1]] = hop
    base[..., 0, 0] -= lead_s
    base[..., -1, -1] -= lead_d
    fill = np.zeros((len(energy), sites))
    drain_out = fill.copy()
    history = []
    converged = False
    for _ in range(max_steps):
        matrix = base.copy()
        matrix[..., idx, idx] += 0.5j * (fill + drain_out)[:, None, :]
        g = np.linalg.inv(matrix)
        weight = g.real**2 + g.imag**2
        src_n = np.repeat(fill[:, None, :], len(modes), axis=1)
        src_p = np.repeat(drain_out[:, None, :], len(modes), axis=1)
        src_n[..., 0] += gam_s * f_s
        src_n[..., -1] += gam_d * f_d
        src_p[..., 0] += gam_s * (1 - f_s)
        src_p[..., -1] += gam_d * (1 - f_d)
        n = (weight @ src_n[..., None])[..., 0]
        p = (weight @ src_p[..., None])[..., 0]
        i_s = (gam_s * (f_s * p[..., 0] - (1 - f_s) * n[..., 0])).sum(1) / transverse_count
        i_d = (gam_d * (f_d * p[..., -1] - (1 - f_d) * n[..., -1])).sum(1) / transverse_count
        history.append((i_s.sum() * step, i_d.sum() * step))
        n_loc, p_loc = n.sum(1) / transverse_count, p.sum(1) / transverse_count
        new_fill = coupling * ((n_ph + 1) * shift(n_loc, -hw) + n_ph * shift(n_loc, hw))
        new_out = coupling * ((n_ph + 1) * shift(p_loc, hw) + n_ph * shift(p_loc, -hw))
        new_fill += elastic * n_loc
        new_out += elastic * p_loc
        change = max(np.abs(new_fill - fill).sum() / new_fill.sum(),
                     np.abs(new_out - drain_out).sum() / new_out.sum())
        fill, drain_out = new_fill, new_out
        if change < tolerance:
            converged = True
            break
    pair = (g[:, :, :-1, :] * src_n[:, :, None, :] * g[:, :, 1:, :].conj()).sum(-1)
    bonds = -2 * hop * pair.imag.sum(axis=(0, 1)) / transverse_count * step
    emitted = coupling * step * ((n_ph + 1) * n_loc[hw:] * p_loc[:-hw]
                                 - n_ph * n_loc[:-hw] * p_loc[hw:]).sum()
    return dict(energy=energy, i_s=i_s, i_d=i_d, history=history, bonds=bonds,
                emitted=emitted, density=n_loc.sum(0) * step / (2 * np.pi),
                broadening=fill + drain_out, converged=converged)


# phonon weights N+1 and N from the matrix elements of a thermal oscillator
levels = np.arange(40)
n_thermal = occupation(temperature)
boltzmann = np.exp(-levels * phonon * e / (sc.k * temperature))
ladder = np.diag(np.sqrt(levels[1:]), 1)
osc_more, osc_less = bath_lines(levels, boltzmann / boltzmann.sum(), [ladder + ladder.T])
assert abs(osc_more[1][0, 0] - (n_thermal + 1)) < 1e-10
assert abs(osc_more[-1][0, 0] - n_thermal) < 1e-10
assert abs(osc_less[1][0, 0] - n_thermal) < 1e-10

step = 0.0025
main = device(step, 1e-10)
assert main["converged"]
j_s, j_d = main["history"][-1]
imbalance = [abs(s + d) / s for s, d in main["history"]]
bond_spread = np.max(np.abs(main["bonds"] / j_s - 1))
assert imbalance[-1] < 1e-8 and bond_spread < 1e-7
assert imbalance[1] > 1e-4
spectral_mismatch = np.max(np.abs(main["i_s"] + main["i_d"])) / np.max(np.abs(main["i_s"]))
assert spectral_mismatch > 0.01
heat_terminals = (main["energy"] * (main["i_s"] + main["i_d"])).sum() * step
heat_phonons = phonon * main["emitted"]
assert abs(heat_terminals / heat_phonons - 1) < 1e-6
mean_source = (main["energy"] * main["i_s"]).sum() / main["i_s"].sum()
mean_drain = (main["energy"] * main["i_d"]).sum() / main["i_d"].sum()

# sizes of neglected effects
coarse = device(0.005, 1e-6)
rough_mobility = 100.0   # cm2/Vs
tau_elastic = rough_mobility * 1e-4 * mass / e
elastic_coupling = hbar / tau_elastic / e * 2 * hop
elastic = device(0.005, 1e-4, elastic=elastic_coupling)
warm = device(0.005, 1e-6, temp=360.0)
assert coarse["converged"] and elastic["converged"] and warm["converged"]
j_coarse = coarse["history"][-1][0]
grid_change = j_coarse / j_s - 1
assert abs(grid_change) < 0.05
wide = device(0.01, 0.0, top=2.7, max_steps=3)   # whole band, for the level shift
middle = sites // 2


def level_shift(at):
    gap = at - wide["energy"]
    keep = np.abs(gap) > 1e-6
    return (wide["broadening"][keep, middle] / gap[keep]).sum() * 0.01 / (2 * np.pi)


shift_edge = level_shift(potential[middle])
shift_above = level_shift(potential[middle] + 0.1)
rough_lifetime = 5e-12   # s, optical phonon
area_rate = copies * main["emitted"] * e / h / (sites * (spacing * 1e-9)**2)
wave_squared = 2 * mass * bias * e / hbar**2
extra_phonons = area_rate * rough_lifetime / (wave_squared / np.pi)
sheet = copies * main["density"] / (spacing * 1e-7)**2   # cm^-2
rough_oxide = 1.0   # nm of silicon dioxide, relative permittivity about 3.9
capacitance = 3.9 * sc.epsilon_0 / (rough_oxide * 1e-9)
gate_shift = e * (sheet[0] - sheet[-1]) * 1e4 / capacitance
velocity_ratio = np.sqrt(1 - bias / (4 * hop))
rough_gap = 1.8
tau_emit = hbar / e * 2 * hop / (coupling * (n_thermal + 1))


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Small model, first Born relative imbalance", toy_first[0])
show("Small model, converged relative imbalance", toy_full[0], form=".1e")
show("Same with principal-value part", toy_principal[0], form=".1e")
show("Same with wrong phonon symmetry", toy_wrong[0])
show("Largest pointwise balance error, first Born", toy_first[1], form=".1e")
show("Left current change from principal-value part",
     100 * (toy_principal[2] / toy_full[2] - 1), "%")
show("First Born imbalance ratio, coupling squared doubled", order_ratio)
show("Effective mass", mass_ratio, "electron masses")
show("Site spacing", spacing, "nm")
show("Channel length", length, "nm")
show("Hopping energy", hop, "eV")
show("Bias", bias, "V")
show("Field", bias / (length * 1e-7) / 1e6, "MV/cm")
show("Temperature", temperature, "K")
show("Spin-valley copies", copies)
show("Source Fermi level above source band edge", 0.0, "eV")
show("Phonon energy", phonon, "eV")
show("Coupling squared times area", coupling_area, "eV^2 nm^2")
show("Coupling squared per site", coupling, "eV^2")
show("Thermal phonon number", n_thermal)
show("Bulk phonon-emission lifetime", tau_emit * 1e15, "fs")
show("Energy step", step, "eV")
show("Ballistic current", main["history"][0][0] * to_current, "uA/um", ".2f")
show("First Born source inflow", main["history"][1][0] * to_current, "uA/um", ".2f")
show("First Born drain outflow", -main["history"][1][1] * to_current, "uA/um", ".2f")
show("Converged source inflow", j_s * to_current, "uA/um", ".4f")
show("Converged drain outflow", -j_d * to_current, "uA/um", ".4f")
show("Converged current", j_s * to_current / e * 1e-10, "electrons/(s angstrom)")
for count in (1, 2, 3, 5, 8):
    if count < len(imbalance):
        show(f"Relative imbalance after {count} updates", imbalance[count], form=".2e")
show("Final relative imbalance", imbalance[-1], form=".1e")
show("Number of self-energy updates in final G", len(imbalance) - 1)
show("Largest relative bond-current deviation", bond_spread, form=".1e")
show("Largest spectral mismatch over source peak", spectral_mismatch)
show("Mean energy of source current", mean_source, "eV")
show("Mean energy of drain current", mean_drain, "eV")
show("Heat to phonons from terminals", heat_terminals * to_current, "uW/um", ".4f")
show("Heat from counted phonons", heat_phonons * to_current, "uW/um", ".4f")
show("Net phonons emitted per electron", main["emitted"] / j_s)
show("Current change on doubled energy step", 100 * grid_change, "%")
show("Rough mobility for elastic scattering", rough_mobility, "cm2/Vs")
show("Current change with elastic scattering",
     100 * (elastic["history"][-1][0] / j_coarse - 1), "%")
show("Current change at 360 K", 100 * (warm["history"][-1][0] / j_coarse - 1), "%")
show("Neglected level shift at mid-channel edge", 1000 * shift_edge, "meV")
show("Neglected level shift 0.1 eV higher", 1000 * shift_above, "meV")
show("Rough optical-phonon lifetime", rough_lifetime * 1e12, "ps")
show("Upper estimate of extra phonons per active mode", extra_phonons)
show("Electron density at source end", sheet[0], "cm^-2", ".3e")
show("Electron density at drain end", sheet[-1], "cm^-2", ".3e")
show("Rough gate-oxide thickness", rough_oxide, "nm")
show("Gate potential scale of density difference", gate_shift, "V")
show("Lattice over parabolic velocity at 0.2 eV", velocity_ratio)
show("Rough band gap", rough_gap, "eV")
show("Bias energy over gap", bias / rough_gap)
assert bias < rough_gap
print("tests ok")
```

It prints:

```
Small model, first Born relative imbalance: -0.003723
Small model, converged relative imbalance: 4.6e-17
Same with principal-value part: 1.3e-17
Same with wrong phonon symmetry: 0.001673
Largest pointwise balance error, first Born: 5.0e-16
Left current change from principal-value part: 1.63 %
First Born imbalance ratio, coupling squared doubled: 3.993
Effective mass: 0.5 electron masses
Site spacing: 0.5 nm
Channel length: 8 nm
Hopping energy: 0.3048 eV
Bias: 0.2 V
Field: 0.25 MV/cm
Temperature: 300 K
Spin-valley copies: 4
Source Fermi level above source band edge: 0 eV
Phonon energy: 0.05 eV
Coupling squared times area: 0.002 eV^2 nm^2
Coupling squared per site: 0.008 eV^2
Thermal phonon number: 0.169
Bulk phonon-emission lifetime: 42.91 fs
Energy step: 0.0025 eV
Ballistic current: 461.65 uA/um
First Born source inflow: 436.16 uA/um
First Born drain outflow: 385.48 uA/um
Converged source inflow: 434.2114 uA/um
Converged drain outflow: 434.2114 uA/um
Converged current: 2.71e+11 electrons/(s angstrom)
Relative imbalance after 1 updates: 1.16e-01
Relative imbalance after 2 updates: 3.89e-02
Relative imbalance after 3 updates: 8.63e-03
Relative imbalance after 5 updates: 7.47e-04
Relative imbalance after 8 updates: 2.00e-05
Final relative imbalance: 1.1e-11
Number of self-energy updates in final G: 20
Largest relative bond-current deviation: 1.1e-11
Largest spectral mismatch over source peak: 0.331
Mean energy of source current: 0.04545 eV
Mean energy of drain current: 0.01612 eV
Heat to phonons from terminals: 12.7345 uW/um
Heat from counted phonons: 12.7345 uW/um
Net phonons emitted per electron: 0.5866
Current change on doubled energy step: -2.245 %
Rough mobility for elastic scattering: 100 cm2/Vs
Current change with elastic scattering: -15.84 %
Current change at 360 K: 30.43 %
Neglected level shift at mid-channel edge: -14.63 meV
Neglected level shift 0.1 eV higher: -15.02 meV
Rough optical-phonon lifetime: 5 ps
Upper estimate of extra phonons per active mode: 1.268
Electron density at source end: 2.146e+12 cm^-2
Electron density at drain end: 6.025e+12 cm^-2
Rough gate-oxide thickness: 1 nm
Gate potential scale of density difference: -0.18 V
Lattice over parabolic velocity at 0.2 eV: 0.9143
Rough band gap: 1.8 eV
Bias energy over gap: 0.1111
tests ok
```
